\section{Premises and conventions}

Let $a=(a_1,\dots,a_n)$ be real classical variables, measured from their equilibrium means, of a system in a static magnetic field $B$. Angle brackets denote averages over the stationary equilibrium ensemble, and a bar denotes the average over histories that start from a given $a(0)$. Repeated indices are not summed. We use three premises.

\textbf{Gaussian fluctuations.} The equilibrium probability density is proportional to $\exp(\Delta S/k_B)$. The entropy of system plus bath, measured from its maximum, and the conjugate forces are
\begin{equation}
\Delta S = -\tfrac12\, a^{T} g\, a, \qquad X_i = \frac{\partial \Delta S}{\partial a_i} = -(g a)_i .
\end{equation}
The matrix $g$ is symmetric and positive definite, and the Gaussian integral gives the covariance $\sigma = \langle a a^{T} \rangle = k_B g^{-1}$.

\textbf{Regression.} For all $t>0$ a spontaneous fluctuation decays on average by the macroscopic linear law, with constant kinetic coefficients:
\begin{equation}\label{eq:reg}
\frac{d\bar a_i}{dt} = \sum_j L_{ij} \bar X_j .
\end{equation}

\textbf{Microscopic reversibility.} Time reversal sends $a_i$ to $\eta_i a_i$, with parity $\eta_i = \pm1$, and $B$ to $-B$. The equilibrium correlations obey
\begin{equation}\label{eq:rev}
\langle a_i(0) a_j(t) \rangle_B = \eta_i \eta_j \langle a_j(0) a_i(t) \rangle_{-B} .
\end{equation}

\section{The reciprocity relation}

Define $K_{ij}(t) = \langle a_i(t) a_j(0) \rangle$. Equation~\eqref{eq:reg} has the solution $\bar a(t) = e^{-Lgt} a(0)$. Multiplying by $a(0)^{T}$ and averaging over the initial values gives, for $t \ge 0$,
\begin{equation}\label{eq:K}
K(t) = e^{-Lgt} \sigma, \qquad \dot K(0^+) = -Lg\sigma = -k_B L .
\end{equation}
Stationarity supplies the negative times through $K(-t) = K(t)^{T}$. The slope at $0^-$ is therefore $+k_B L^{T}$, so the side from which we differentiate has to be specified.

Equation~\eqref{eq:rev} reads $K_{ji}(t;B) = \eta_i \eta_j K_{ij}(t;-B)$. Differentiating at $0^+$ and renaming the indices gives the Onsager--Casimir relation
\begin{equation}\label{eq:OC}
L_{ij}(B) = \eta_i \eta_j L_{ji}(-B) .
\end{equation}
At zero field, variables of equal parity are coupled symmetrically and variables of opposite parity antisymmetrically.

\section{The series loop}

A resistance $R$, an inductance $\ell$ and a capacitance $C$ form a closed loop in contact with a bath at temperature $T$. We take them to be lumped constants, independent of frequency, amplitude and temperature, and set $B=0$ until Section~\ref{sec:TB}. The variables are the capacitor charge $q$, which is even, and the current $I = \dot q$, which is odd. The stored energy is drawn from the bath, so
\begin{equation}
\Delta S = -\frac{1}{T} \left( \frac{q^2}{2C} + \frac{\ell I^2}{2} \right), \qquad X_q = -\frac{q}{CT}, \qquad X_I = -\frac{\ell I}{T} .
\end{equation}
The variances are $\sigma_{qq} = k_B T C$ and $\sigma_{II} = k_B T/\ell$, and $\sigma_{qI} = 0$. Kirchhoff's voltage law gives the mean motion, $d\bar q/dt = \bar I$ and $\ell\, d\bar I/dt = -\bar q/C - R \bar I$. Expressing the right-hand sides through the forces, in the order $(q,I)$, we find
\begin{equation}\label{eq:L}
L = \begin{pmatrix} 0 & -T/\ell \\ T/\ell & RT/\ell^2 \end{pmatrix} .
\end{equation}
Thus $L_{qI} = -L_{Iq}$, as Eq.~\eqref{eq:OC} requires for opposite parities. Conversely, once $\dot q = I$ has fixed the first row, reciprocity fixes the restoring term $-\bar q/C$ in the voltage law. The antisymmetric entries cancel from the entropy production along the mean motion, which is $\bar X^{T} L \bar X = R \bar I^2/T$. We call them the reactive entries and $L_{II}$ the dissipative entry.

\section{Dimensional analysis}

The coefficient $L_{ij}$ has the dimension of $a_i a_j/(k_B t)$, so entries with different indices have to be scaled before their sizes are compared. The four parameters $R$, $\ell$, $C$ and $k_B T$ involve three independent dimensions: energy, time and charge. By Buckingham's theorem they form one independent dimensionless group, for which we take the damping ratio $\zeta$:
\begin{equation}
\omega_0 = \frac{1}{\sqrt{\ell C}}, \qquad Z = \sqrt{\frac{\ell}{C}}, \qquad \zeta = \frac{R}{2Z} = \frac{R}{2} \sqrt{\frac{C}{\ell}} .
\end{equation}
Introduce $\tau = \omega_0 t$, $x = q/\sqrt{\sigma_{qq}}$ and $y = I/\sqrt{\sigma_{II}}$. The covariance of $(x,y)$ is the unit matrix $\mathbf 1$, and the scaled coefficients are
\begin{equation}\label{eq:Lhat}
\hat L_{ij} = \frac{k_B L_{ij}}{\omega_0 \sqrt{\sigma_{ii} \sigma_{jj}}}, \qquad \hat L = \begin{pmatrix} 0 & -1 \\ 1 & 2\zeta \end{pmatrix} .
\end{equation}
The ratio of dissipative to reactive coupling is $2\zeta$. Small $R$, large $\ell$ and small $C$ all lead to weak damping, $\zeta \ll 1$. Large $R$, small $\ell$ and large $C$ all lead to strong damping, $\zeta \gg 1$. Routes to the same $\zeta$ differ in the units of time, charge and current.

\section{The correlation matrix at any damping}

Equation~\eqref{eq:K} becomes $\hat K = e^{-\hat L \tau}$. With $\nu = \sqrt{1-\zeta^2}$ we have $(\hat L - \zeta \mathbf 1)^2 = -\nu^2 \mathbf 1$, so the exponential series sums to
\begin{equation}\label{eq:G}
\hat K(\tau) = \begin{pmatrix} G' + 2\zeta G & G \\ -G & G' \end{pmatrix}, \qquad G(\tau) = e^{-\zeta\tau}\, \frac{\sin \nu\tau}{\nu} .
\end{equation}
Primes denote derivatives with respect to $\tau \ge 0$. For $\zeta>1$ the parameter $\nu$ is imaginary and the sine becomes hyperbolic. The two cross-correlations have opposite signs at every lag and every damping, so reciprocity holds at each order of the expansions below. In physical units $K_{qI} = (k_B T/Z)\, G$.

The function $G$ solves
\begin{equation}\label{eq:ode}
G'' + 2\zeta G' + G = 0, \qquad G(0) = 0, \qquad G'(0) = 1 .
\end{equation}
For $\zeta>0$, integrating this equation over all positive lags gives $\int_0^\infty G\, d\tau = 1$, that is
\begin{equation}\label{eq:area}
\int_0^\infty K_{qI}(t)\, dt = k_B T C .
\end{equation}
This area is independent of $R$ and $\ell$.

The largest correlation coefficient between the charge and an earlier current is the first maximum of $G$. The condition $G'=0$ gives $\cos \nu\tau_* = \zeta$ and $\sin \nu\tau_* = \nu$, hence
\begin{equation}\label{eq:peak}
G_* = e^{-\zeta\tau_*}, \qquad \tau_* = \begin{cases} \arccos\zeta \,/ \sqrt{1-\zeta^2}, & \zeta<1, \\ 1, & \zeta = 1, \\ \mathrm{arccosh}\,\zeta \,/ \sqrt{\zeta^2-1}, & \zeta>1 . \end{cases}
\end{equation}

\section{Short lags}

Replacing the derivative in Eq.~\eqref{eq:K} by a difference quotient defines the finite-lag coefficients $L(t) = [\sigma - K(t)]/(k_B t)$. They obey Eq.~\eqref{eq:OC} at every $t>0$, because $\sigma$ and $K(t)$ both obey Eq.~\eqref{eq:rev}. Their magnitudes depend on the lag. Equation~\eqref{eq:ode} gives $G''(0) = -2\zeta$ and $G'''(0) = 4\zeta^2-1$, and therefore
\begin{align}
\hat L_{yx}(\tau) &= 1 - \zeta\tau + \tfrac16 (4\zeta^2-1) \tau^2 + O(\tau^3), \label{eq:lagxy} \\
\hat L_{yy}(\tau) &= 2\zeta - \tfrac12 (4\zeta^2-1) \tau + O(\tau^2), \label{eq:lagyy} \\
\hat L_{xx}(\tau) &= \tfrac12 \tau - \tfrac13 \zeta\tau^2 + O(\tau^3) .
\end{align}
The displayed corrections to the reactive entry are small when $t$ is short compared with both $1/\omega_0$ and $\ell/R$. At weak damping the dissipative entry sets a stricter condition: its correction $\tau/2$ equals its leading term at $\tau = 4\zeta$, so it requires $t \ll 2RC$.

\section{Weak damping}

For $\zeta<1$ the eigenvalues of $\hat L$ are $\zeta \pm i\nu$. A real symmetric matrix has real eigenvalues, so the oscillation is a consequence of the antisymmetric entries. The envelope decays at the rate $\zeta\omega_0 = R/(2\ell)$. Expanding $\nu$, and using $\arccos\zeta = \pi/2 - \zeta + O(\zeta^3)$ in Eq.~\eqref{eq:peak}, we obtain
\begin{align}
\nu &= 1 - \tfrac12 \zeta^2 + O(\zeta^4), \qquad \tau_* = \frac{\pi}{2} - \zeta + O(\zeta^2), \\
G_* &= 1 - \frac{\pi}{2} \zeta + \left( 1 + \frac{\pi^2}{8} \right) \zeta^2 + O(\zeta^3) . \label{eq:weak}
\end{align}
As $\zeta \to 0$ the current determines the charge a quarter period later, with a correlation coefficient that tends to one. At fixed $\tau$ we have $G = (1 - \zeta\tau) \sin\tau + O(\zeta^2)$, and the first correction reaches order one at $t \sim 2\ell/R$. The three routes to this regime are as follows.

\textbf{Small $R$.} The frequency $\omega_0$, the variances and the reactive entries stay fixed. The dissipative entry vanishes linearly in $R$, and $L$ becomes antisymmetric.

\textbf{Large $\ell$.} The frequency falls as $\ell^{-1/2}$ and the envelope rate as $\ell^{-1}$, so the number of oscillations per decay time grows as $\ell^{1/2}$. The reactive entries fall as $\ell^{-1}$ and the dissipative entry as $\ell^{-2}$.

\textbf{Small $C$.} The frequency grows as $C^{-1/2}$ at a fixed envelope rate. The matrix $L$ of Eq.~\eqref{eq:L} does not contain $C$, so this change of regime comes from $g$, through the shrinking charge variance.

\section{Strong damping}

For $\zeta>1$ the eigenvalues of $\hat L$ are real, $\lambda_{f,s} = \zeta \pm \sqrt{\zeta^2-1}$, where $f$ and $s$ label the fast and slow modes. The expansion parameter is the ratio of the inductive time $\ell/R$ to the capacitive time $RC$:
\begin{equation}
\epsilon = \frac{\ell}{R^2 C} = \frac{1}{4\zeta^2} .
\end{equation}
The physical rates are $\Gamma_{f,s} = \omega_0 \lambda_{f,s} = (R/2\ell)(1 \pm \sqrt{1-4\epsilon})$. Expanding the root gives
\begin{equation}\label{eq:rates}
\Gamma_s = \frac{1}{RC} \left[ 1 + \epsilon + 2\epsilon^2 + O(\epsilon^3) \right], \qquad \Gamma_f = \frac{R}{\ell} \left[ 1 - \epsilon - \epsilon^2 + O(\epsilon^3) \right],
\end{equation}
and Eq.~\eqref{eq:G} becomes
\begin{equation}\label{eq:over}
K_{qI}(t) = \frac{k_B T}{R}\, \frac{e^{-\Gamma_s t} - e^{-\Gamma_f t}}{\sqrt{1-4\epsilon}} .
\end{equation}
For the peak we insert $\mathrm{arccosh}\,\zeta = \tfrac12 \ln(1/\epsilon) - \epsilon + O(\epsilon^2)$ and $\zeta/\sqrt{\zeta^2-1} = 1 + 2\epsilon + O(\epsilon^2)$ into Eq.~\eqref{eq:peak}:
\begin{equation}\label{eq:strong}
G_* = \sqrt\epsilon \left[ 1 - \epsilon \left( \ln\frac{1}{\epsilon} - 1 \right) + O(\epsilon^2 \ln^2 \epsilon) \right] .
\end{equation}
To leading order the peak lies at $t_* = (\ell/R) \ln(1/\epsilon)$. There are again three routes.

\textbf{Large $R$.} The fast rate grows as $R$ and the slow rate falls as $1/R$. The cross-correlation has a height close to $k_B T/R$ and a duration close to $RC$, whose product is the fixed area of Eq.~\eqref{eq:area}.

\textbf{Small $\ell$.} At fixed $t>0$ the fast exponential vanishes faster than any power of $\epsilon$, leaving
\begin{equation}
K_{qI} = \frac{k_B T}{R}\, e^{-t/RC} \left[ 1 + \epsilon \left( 2 - \frac{t}{RC} \right) + O(\epsilon^2) \right] .
\end{equation}
The cross-correlation stays finite, and $G_*$ vanishes because the current variance diverges. Since $K_{qI}$ is odd in $t$, it develops a jump of $2 k_B T/R$ at the origin, which corresponds to the divergence of its initial slope $k_B T/\ell$.

\textbf{Large $C$.} At fixed $v = Rt/\ell$ we have $\Gamma_s t = \epsilon v + O(\epsilon^2)$, so
\begin{equation}
K_{qI} = \frac{k_B T}{R} \left\{ 1 - e^{-v} + \epsilon \left[ 2 - v - (2+v) e^{-v} \right] + O(\epsilon^2) \right\} .
\end{equation}
Here $G_*$ vanishes because the charge variance diverges, while the initial slope keeps its value.

\section{Eliminating the current}

A description by the charge alone follows if we set $d\bar I/dt = 0$ in Eq.~\eqref{eq:reg} and solve for $\bar X_I = -(L_{Iq}/L_{II}) \bar X_q$. The remaining equation is $d\bar q/dt = L_{\mathrm{red}} \bar X_q$, with
\begin{equation}
L_{\mathrm{red}} = L_{qq} - \frac{L_{qI} L_{Iq}}{L_{II}} = \frac{L_{Iq}^2}{L_{II}} = \frac{T}{R} .
\end{equation}
This gives the decay rate $1/(RC)$, the leading term of $\Gamma_s$. The Casimir sign makes $L_{\mathrm{red}}$ positive: symmetric off-diagonal entries of the same magnitude would give $-T/R$ and a growing charge.

The reduced coefficient is $T/R$ although $L_{qq} = 0$, because the limits $t \to 0$ and $\ell \to 0$ do not commute. The finite-lag coefficient connects the two values. From Eq.~\eqref{eq:G},
\begin{equation}\label{eq:P}
P(\tau) \equiv \frac{L_{qq}(t)}{T/R} = \frac{1 - \hat K_{xx}}{\sqrt\epsilon\, \tau}, \qquad \hat K_{xx} = \frac{\lambda_f e^{-\lambda_s \tau} - \lambda_s e^{-\lambda_f \tau}}{\lambda_f - \lambda_s} .
\end{equation}
At fixed $\epsilon$, $P$ vanishes as $\tau \to 0$. At fixed $\tau>0$ and small $\epsilon$, the fast term drops out, the slow term has amplitude $1 + \epsilon + O(\epsilon^2)$, and $\lambda_s = \sqrt\epsilon\, [1 + O(\epsilon)]$. Expanding the slow exponential gives
\begin{equation}
P = 1 - \sqrt\epsilon \left( \frac{1}{\tau} + \frac{\tau}{2} \right) + O(\epsilon) = 1 - \frac{\ell}{Rt} - \frac{t}{2RC} + O(\epsilon) .
\end{equation}
The reduced coefficient thus appears as a plateau for $\ell/R \ll t \ll RC$. The two corrections have their smallest sum at $\tau = \sqrt2$, that is $t = \sqrt{2\ell C}$, where
\begin{equation}\label{eq:Pmax}
P_{\max} = 1 - \sqrt{2\epsilon} + O(\epsilon) .
\end{equation}
The plateau approaches its limit as $\sqrt\epsilon$, whereas the slow rate approaches its limit as $\epsilon$.

\section{Crossovers}

Three criteria separate weak from strong damping.

\textbf{Equal couplings, $\zeta = 1/2$.} At $R = Z$ the dissipative and reactive entries of $\hat L$ have equal magnitude, and $\ell/R = RC$. The leading asymptotes of the peak, $1$ and $1/(2\zeta)$, cross here, while Eq.~\eqref{eq:peak} gives $G_* = \exp[-\pi/(3\sqrt3)]$, or 0.546.

\textbf{Loss of the spectral peak, $\zeta = 1/\sqrt2$.} Define the spectra $\Phi(\Omega) = \int_{-\infty}^{\infty} \hat K(\tau) e^{i\Omega\tau} d\tau$, with $\Omega$ the angular frequency in units of $\omega_0$. By Eq.~\eqref{eq:ode} the Laplace transform of $G$ is $1/(p^2 + 2\zeta p + 1)$. Setting $p = -i\Omega$ and adding the negative lags gives
\begin{equation}
\Phi_{xx} = \frac{4\zeta}{D}, \qquad \Phi_{xy} = \frac{4i\zeta\Omega}{D}, \qquad D = 1 + (4\zeta^2-2) \Omega^2 + \Omega^4 .
\end{equation}
The cross spectrum is imaginary because reciprocity makes $\hat K_{xy}$ odd in the lag. At low frequency $\Phi_{xx} = 4\zeta [1 + (2 - 4\zeta^2) \Omega^2 + \dots]$, and at high frequency $\Phi_{xx} = 4\zeta \Omega^{-4} [1 + (2 - 4\zeta^2) \Omega^{-2} + \dots]$. Both corrections change sign at $\zeta = 1/\sqrt2$. Below this value the charge spectrum peaks at $\Omega^2 = 1 - 2\zeta^2$, and above it at zero frequency.

\textbf{Critical damping, $\zeta = 1$.} The eigenvalues merge at $R = 2Z$, or equivalently at $\ell = R^2 C/4$ or $C = 4\ell/R^2$. Here $G = \tau e^{-\tau}$ and $G_* = 1/e$. The slowest decay rate is $\zeta\omega_0$ below this point and $\lambda_s \omega_0$ above it, so it reaches its largest value, $\omega_0$, here. The correlations pass through smoothly, because $\sin(\nu\tau)/\nu$ is a power series in $1 - \zeta^2$.

\section{Temperature and field}\label{sec:TB}

Under our premises $L$, $\sigma$ and $K$ are proportional to $T$, and the rates are independent of it. A crossover in temperature needs a further constant. Planck's constant supplies a second group, $\theta = \hbar\omega_0/(2 k_B T)$. For $R=0$ the quantised loop is a harmonic oscillator with canonical mean energy $(\hbar\omega_0/2) \coth\theta$, half of it in the capacitor, so
\begin{equation}
\frac{\langle q^2 \rangle}{k_B T C} = \theta \coth\theta = \begin{cases} 1 + \theta^2/3 + O(\theta^4), & \theta \ll 1, \\ \theta\, (1 + 2 e^{-2\theta} + \dots), & \theta \gg 1 . \end{cases}
\end{equation}
The leading asymptotes cross at $T_\times = \hbar\omega_0/(2 k_B)$. The lossless loop has the classical variance of our first premise for $T \gg T_\times$.

Now let the circuit constants depend on $B$. Equation~\eqref{eq:rev} at $t=0$ makes the variances, and hence $C$ and $\ell$, even in $B$. Equation~\eqref{eq:OC} for $L_{II}$ then makes $R$ even. If these functions are smooth, a single loop has no correction linear in the field.

A linear term is allowed for two loops with equal $\ell$ and $C$ that share a resistive element, with voltage drop $\sum_n R_{mn} I_n$ in loop $m$. The current block of $L$ is then $T R_{mn}/\ell^2$. Both currents are odd, so Eq.~\eqref{eq:OC} gives $R_{12}(B) = R_{21}(-B)$. The sum $R_{12} + R_{21}$ is even in $B$. The difference $R_{12} - R_{21}$ is odd, can start at first order, and cancels from the entropy production.

\section{Numbers for a model loop}

We take a model loop with an assumed inductance of 10 nH and an assumed capacitance of 1 pF, at 300 K. Then $\omega_0$ is 10 rad/ns and $Z$ is 100 $\Omega$. The root-mean-square charge is 402 elementary charges, and the root-mean-square current is 644 nA. The reactive coefficient $L_{Iq} = -L_{qI}$ is 30 K/nH at every resistance.

The three crossovers lie at 100, 141 and 200 ohms. For the lossless loop $T_\times$ is 38.2 mK, and the relative quantum correction $\theta^2/3$ at the bath temperature is 5.4 × 10⁻⁹.

The table compares critical damping with two assumed resistances, 10 ohms and 2000 ohms. Its peak values come from Eq.~\eqref{eq:peak}.

\begin{center}
\begin{tabular}{lccc}
 & weak & critical & strong \\ \hline
$R$ (ohms) & 10 & 200 & 2000 \\
$\zeta$ & 0.0500 & 1 & 10 \\
$L_{II}$ (K/(nH\,ps)) & 0.0300 & 0.600 & 6 \\
slowest decay rate (1/ns) & 0.500 & 10 & 0.501 \\
peak lag $t_*$ (ps) & 152 & 100 & 30.1 \\
peak height $G_*$ & 0.927 & 0.368 & 0.0494 \\
\end{tabular}
\end{center}

For the weakly damped loop, Eq.~\eqref{eq:weak} gives a peak of 0.9270, against 0.9267 from the closed form. At its resistance, critical damping would require lowering the inductance to 0.0250 nH or raising the capacitance to 400 pF. At a lag of 10 ps, the finite-lag reactive entry is 0.993 times its zero-lag value and the dissipative entry is 1.49 times its zero-lag value. The dissipative entry has the larger error, in agreement with Eqs.~\eqref{eq:lagxy} and~\eqref{eq:lagyy}.

For the strongly damped loop $\epsilon$ is 0.00250. Equation~\eqref{eq:strong} gives a peak of 0.049376, against 0.049375 from the closed form. Maximising Eq.~\eqref{eq:P} numerically gives a plateau height of 0.935 at a lag of 145 ps. The estimate of Eq.~\eqref{eq:Pmax} is 0.929 at 141 ps. The finite-lag coefficient therefore stays at least 6.5\,\% below $T/R$, while the slow rate exceeds $1/(RC)$ by the smaller margin of 0.25\,\%.